# Hot and cold current regions side by side: the equal-area voltage

## Problem 1. The heat balance and its uniform states

I consider a thin die of thickness $d$, laterally unbounded until I give it ends in Problem 6. Its two faces are equipotential electrodes, so the same voltage $V>0$ acts at every point, and the current crosses the die vertically with a local density $J(V,T)>0$. My premises are these:

- The temperature $T$ does not vary across the thickness, and $J$ follows the local temperature without delay.
- The whole electrical power, $VJ$ per unit area, is released as heat where the current flows.
- The die loses heat at the rate $H(T-T_a)$ per unit area, both faces counted, to an ambient at $T_a$.
- The cooling coefficient $H$, the lateral thermal conductivity $\kappa$ and the heat capacity per volume $c_v$ are positive constants.

*Find the equation for $T$ and decide which uniform states are stable at fixed voltage.*

**Solution.** Per unit area the die has the heat capacity $C=c_vd$. By Fourier's law the lateral heat flow per unit length of a cut is $-K\nabla T$, with $K=\kappa d$. Energy conservation gives

$$C\,\partial_tT=K\nabla^2T+f(T,V),\qquad f=VJ(V,T)-H(T-T_a). \tag{1}$$

A uniform stationary state is a zero of the net heating $f$. I add to it a small disturbance proportional to $e^{\sigma t}\cos kx$ and linearise. Writing $f_T=\partial f/\partial T$ at fixed $V$, I get

$$C\sigma=f_T-Kk^2. \tag{2}$$

If $f_T<0$, disturbances of every wavelength decay. If $f_T>0$, the long ones grow.

I call the die bistable in a window $V_-<V<V_+$ if $f$ is smooth and has three simple zeros $T_1<T_u<T_2$ there, with $T_u$ and $T_2$ merging at $V_-$, and $T_1$ and $T_u$ merging at $V_+$. Since $f>0$ for $T\le T_a$, and the sign changes at each simple zero, $f$ is negative between $T_1$ and $T_u$, positive between $T_u$ and $T_2$, and negative above $T_2$. The cold state $T_1$ and the hot state $T_2$ are therefore stable, and $T_u$ is unstable. I take bistability as a premise in Problems 2 and 3 and prove it for the diamond model in Problem 7.

## Problem 2. The stationary wall

By a planar wall I mean a profile $T(x)$ that tends to $T_2$ as $x\to-\infty$ and to $T_1$ as $x\to+\infty$, with a slope that vanishes at both ends. The hot side is on the left throughout.

*Find the condition for a stationary wall to exist, and find its shape.*

**Solution.** A stationary profile obeys $KT''+f=0$. I multiply by $T'$. Because $K$ is constant and $V$ is the same at every point, both terms are derivatives with respect to $x$:

$$\frac{d}{dx}\left[\frac K2T'^2+F(T)\right]=0,\qquad F(T)=\int_{T_1}^{T}f(\tilde T,V)\,d\tilde T.$$

Far on the cold side $T'=0$ and $F=0$, so the bracket is zero everywhere:

$$\frac K2T'^2=-F(T). \tag{3}$$

Far on the hot side the slope vanishes again, which requires $F(T_2)=0$. A stationary wall thus requires

$$\boxed{A(V)\equiv\int_{T_1}^{T_2}\left[VJ(V,T)-H(T-T_a)\right]dT=0} \tag{4}$$

where the limits are themselves functions of $V$. The area by which cooling exceeds heating between $T_1$ and $T_u$ must equal the area by which heating exceeds cooling between $T_u$ and $T_2$. I call this common area $A_0=-F(T_u)$. Neither $K$ nor $C$ appears in (4).

The condition is also sufficient. If it holds, $F$ falls from zero at $T_1$ to $-A_0$ at $T_u$ and rises back to zero at $T_2$, so $F<0$ in between. I can then take the negative root of (3) and integrate, putting $T_u$ at $x=0$:

$$x(T)=-\int_{T_u}^{T}\sqrt{\frac{K}{-2F(\tilde T)}}\;d\tilde T.$$

Near either end temperature $T_i$, with $i=1,2$, the leading term of $F$ is $\tfrac12f_T(T_i)(T-T_i)^2$. The integral diverges logarithmically there, so the profile fills the whole $x$ axis and approaches each plateau exponentially, with the decay length

$$\ell_i=\sqrt{K/|f_T(T_i)|}. \tag{5}$$

By (3) the slope is steepest at $T_u$. I define the wall width as the temperature step divided by this steepest slope:

$$|T'|_{\max}=\sqrt{2A_0/K},\qquad \delta=\frac{T_2-T_1}{|T'|_{\max}}. \tag{6}$$

The lateral conductivity sets the width of the wall, in proportion to $\sqrt K$, and leaves the voltage at which it stands unchanged.

## Problem 3. One voltage, and the motion on either side of it

I add the premise that the power rises with voltage at fixed temperature, $\partial(VJ)/\partial V>0$.

*Show that (4) has one and only one solution in the bistable window. Find the direction in which a rigidly moving wall travels at other voltages.*

**Solution.** I differentiate $A(V)$. The moving limits contribute $f(T_2)\,dT_2/dV-f(T_1)\,dT_1/dV$, which vanishes because both limits are zeros of $f$. What remains is

$$\frac{dA}{dV}=\int_{T_1}^{T_2}\frac{\partial(VJ)}{\partial V}\,dT>0. \tag{7}$$

At $V_-$ the interval of positive $f$ has shrunk to a point, so $A<0$. At $V_+$ the interval of negative $f$ has shrunk to a point, so $A>0$. A continuous, strictly increasing function that changes sign has a single zero. I call it the equal-area voltage $V_M$.

For a wall moving rigidly with velocity $c$, I put $T=T(z)$ with $z=x-ct$ into (1):

$$KT''+CcT'+f=0.$$

I multiply by $T'$ and integrate over all $z$. The first term gives zero, since the slope vanishes at both ends. The last term gives $\int_{T_2}^{T_1}f\,dT=-A$. Hence

$$c=\frac{A(V)}{C\int_{-\infty}^{\infty}T'^2\,dz}. \tag{8}$$

The denominator is positive, so $c$ has the sign of $V-V_M$. Above $V_M$ such a wall moves to the right and the hot region grows. Below $V_M$ the cold region grows. For $V_M<V<V_+$ the uniform cold state is thus stable against small disturbances, and yet it gives way to a travelling wall.

## Problem 4. A current that is ohmic at fixed temperature

From here on I take $J=Vg(T)$, where $g$ is the conductance per unit area. In this problem $g$ is smooth, positive and increasing. The premise of Problem 3 holds, because $\partial(VJ)/\partial V=2Vg$.

*Express stability and the equal-area condition through $g$. Find how $V_M$, $T_1$ and $T_2$ depend on the cooling, and construct an iteration for $V_M$.*

**Solution.** A uniform state at temperature $T$ needs the voltage $U(T)$ given by

$$U^2=\frac{H(T-T_a)}{g(T)}. \tag{9}$$

I define the dimensionless feedback factor

$$\beta(T)=(T-T_a)\frac{d\ln g}{dT}.$$

In a uniform state, $f_T=V^2\,dg/dT-H$. Inserting (9), and also taking its logarithmic derivative, I find

$$f_T=H(\beta-1),\qquad \frac{d\ln U^2}{dT}=\frac{1-\beta}{T-T_a}. \tag{10}$$

The stable branches have $\beta<1$, and on them the temperature rises with the voltage. The edges of the window are turning points of $U$, where $\beta=1$. With the thermal length $\ell=\sqrt{K/H}$, the decay lengths (5) become $\ell_i=\ell/\sqrt{1-\beta(T_i)}$.

The cooling term of (4) integrates directly, giving

$$A=V^2G-\frac H2\left[(T_2-T_a)^2-(T_1-T_a)^2\right],\qquad G=\int_{T_1}^{T_2}g\,dT. \tag{11}$$

I factor the difference of squares and use $H(T_i-T_a)=V^2g(T_i)$ at both ends. The condition $A=0$ then reads

$$\int_{T_1}^{T_2}g\,dT=\frac{g(T_1)+g(T_2)}{2}\,(T_2-T_1). \tag{12}$$

In words, the area under $g$ equals the area under its chord. The second condition on the pair of temperatures is that both belong to one voltage, $(T_1-T_a)/g(T_1)=(T_2-T_a)/g(T_2)$. Neither condition contains $H$. The coexisting temperatures are therefore fixed by $g$ and $T_a$, and (9) gives

$$V_M\propto\sqrt H,\qquad J_i=V_Mg(T_i)\propto\sqrt H. \tag{13}$$

To compute $V_M$, I apply Newton's method to $A$ as a function of $V^2$. The terms from the limits vanish as in (7), so $dA/d(V^2)=G$. The Newton step $V^2\to V^2-A/G$ becomes, with (11),

$$V_{n+1}^2=\frac{H\left[(T_2-T_a)^2-(T_1-T_a)^2\right]}{2G}, \tag{14}$$

where $T_1$, $T_2$ and $G$ are evaluated at $V_n$.

## Problem 5. A step conductance in closed form

Let $g=0$ below a switching temperature $T_s>T_a$, and let $g=g_s$, a constant, above it. The jump takes the place of $T_u$. The temperature and its slope are continuous across it, so the integrations that led to (4) and (8) hold piece by piece.

*Find $V_M$ from the equal-area condition. Then solve for the moving wall directly and compare.*

**Solution.** The cold state is $T_1=T_a$. The hot state is $T_2=T_a+\Delta$ with $\Delta=V^2g_s/H$, and it exists when

$$a=\frac{T_s-T_a}{\Delta}<1.$$

The heating $H\Delta$ acts over a temperature interval of length $(1-a)\Delta$, and the cooling integrates to $H\Delta^2/2$. Thus $A=H\Delta^2(\tfrac12-a)$, which vanishes at $a=\tfrac12$:

$$V_M^2=\frac{2H(T_s-T_a)}{g_s},\qquad T_2=2T_s-T_a. \tag{15}$$

The switching temperature lies midway between the two plateaus.

For the direct solution I use $\theta=(T-T_a)/\Delta$, $\xi=(x-ct)/\ell$ and $\nu=c\tau/\ell$, with $\tau=C/H$, and I place the switching point at $\xi=0$. Equation (1) becomes $\theta''+\nu\theta'-\theta=0$ for $\xi>0$, and $\theta''+\nu\theta'-\theta=-1$ for $\xi<0$. The bounded solutions with $\theta(0)=a$ are

$$\theta=a\,e^{-\lambda_c\xi}\quad(\xi>0),\qquad \theta=1-(1-a)\,e^{\lambda_h\xi}\quad(\xi<0),$$

with positive $\lambda_c$ and $\lambda_h$. Substitution gives $\nu=\lambda_c-1/\lambda_c=1/\lambda_h-\lambda_h$, so $\lambda_c\lambda_h=1$. Continuity of the slope gives $a\lambda_c=(1-a)\lambda_h$. Therefore $\lambda_c=\sqrt{(1-a)/a}$, and

$$c=\frac{\ell}{\tau}\,\frac{1-2a}{\sqrt{a(1-a)}}. \tag{16}$$

The wall stands still at $a=\tfrac12$, in agreement with (15). To compare with (8), I integrate the squared slope over the two sides:

$$\int_{-\infty}^{\infty}\theta'^2\,d\xi=\frac{a^2\lambda_c+(1-a)^2\lambda_h}{2}=\frac12\sqrt{a(1-a)}.$$

The denominator of (8) is $C\Delta^2/\ell$ times this integral. Dividing $A=H\Delta^2(\tfrac12-a)$ by it reproduces (16).

## Problem 6. Driving the die with a fixed current

I return to the smooth $g$ of Problem 4. The die is now a strip of length $L_x$ and width $L_y$ with thermally insulated edges. A source fixes the total current $I$, and with it the mean density $\bar J=I/(L_xL_y)$.

*Find when the uniform state is unstable. Then find the voltage and the hot fraction of a state with one wall across the strip, and decide whether a displaced wall returns.*

**Solution.** In a uniform state $V=\bar J/g$, so its temperature $T_0$ obeys

$$\bar J^2=H(T_0-T_a)\,g(T_0). \tag{17}$$

The right side increases from zero without bound, so there is one such state for each current. I disturb it by a term proportional to $\cos(\pi x/L_x)$, which satisfies the insulated boundary conditions. This term has zero mean and leaves the total current unchanged to first order, so the voltage does not respond and (2) applies. With (10), the disturbance grows if

$$\beta(T_0)>1+\left(\frac{\pi\ell}{L_x}\right)^2. \tag{18}$$

For the state with a wall, my premise is that both regions are long compared with their decay lengths, and I describe the strip by the profile of the unbounded die. I put the wall at $x=\phi L_x$, the position at which a sharp jump from $J_2$ to $J_1$ would carry the same total current as the smooth profile. Then

$$\bar J=\phi J_2+(1-\phi)J_1,\qquad \phi=\frac{\bar J-J_1}{J_2-J_1}. \tag{19}$$

A stationary wall requires $V=V_M$, which fixes $J_1$ and $J_2$. A change of current therefore changes the hot fraction $\phi$ and leaves the voltage and both plateau temperatures as they were.

For a displaced wall I assume quasi-static motion: both plateaus follow their uniform branches at the instantaneous voltage, and the wall moves according to (8). On each stable branch $T_i$ rises with $V$, and hence so does $J_i=Vg(T_i)$. Differentiating (19) at fixed $\bar J$ gives

$$\frac{dV}{d\phi}=-\frac{J_2-J_1}{\phi\,dJ_2/dV+(1-\phi)\,dJ_1/dV}<0.$$

A hot region that is too large pulls the voltage below $V_M$, and by (8) it shrinks. One that is too small raises the voltage above $V_M$, and it grows. Under these premises the current source brings the die to the equal-area voltage.

## Problem 7. A model of a boron-doped diamond layer

I model the boron-doped layer as a p-type slab of thickness $d_a$ with an activated hole density $p=p_0\exp(-E_a/k_BT)$ and a constant mobility $\mu$. In series with it, inside the die, lies a constant resistance $r_s$ (resistance times area). These laws and all the parameters in the table are assumed, so the results that follow are the model's. The given ambient temperature is 300 K.

| Assumed parameter | Value |
|---|---|
| Activation energy $E_a$ | 0.35 eV |
| Prefactor $p_0$ | 10²⁰ cm⁻³ |
| Hole mobility $\mu$ | 1000 cm²/(V s) |
| Layer thickness $d_a$ | 0.01 mm |
| Series resistance $r_s$ | 0.001 Ω cm² |
| Die thickness $d$ | 0.02 mm |
| Lateral conductivity $\kappa$ | 1000 W/(m K) |
| Cooling coefficient $H$ | 10 W/(cm² K) |

*Show that this die is bistable, and find its window.*

**Solution.** With $q$ the elementary charge, I define $\Theta=E_a/k_B$ and $r_0=d_a/(q\mu p_0)$. The two resistances add:

$$g(T)=\frac{1}{r_s+r_0e^{\Theta/T}}=\frac{\gamma(T)}{r_s},\qquad \gamma=\frac{1}{1+\exp\left[\Theta\left(1/T-1/T_s\right)\right]}. \tag{20}$$

Here $T_s=\Theta/\ln(r_s/r_0)$ is the temperature at which they are equal. I find $\Theta$ = 4062 K, $r_0$ = 6.24 × 10⁻⁸ Ω cm² and $T_s$ = 419.5 K. The conductance increases with temperature and stays below $1/r_s$.

Since $d\gamma/dT=\Theta\gamma(1-\gamma)/T^2$, the feedback factor is

$$\beta=\frac{\Theta\,(T-T_a)}{T^2}\,(1-\gamma). \tag{21}$$

To count the roots of $\beta=1$, I use $\eta=1/T$, which runs from $0$ to $1/T_a$. Then $\beta=\Theta\eta(1-T_a\eta)(1-\gamma)$, and

$$\frac{d^2\ln\beta}{d\eta^2}=-\frac1{\eta^2}-\frac{T_a^2}{(1-T_a\eta)^2}-\Theta^2\gamma(1-\gamma)<0.$$

So $\ln\beta$ is strictly concave, and it tends to $-\infty$ at both ends of the interval. The equation $\beta=1$ therefore has two roots, and no more, if $\beta$ exceeds one anywhere. At $T_s$, where $\gamma=\tfrac12$, I get $\beta$ = 1.38, which does exceed one.

By (10), $U(T)$ rises from zero to a maximum, falls to a minimum, and then rises again, without bound because $g$ is bounded. A voltage between the two extreme values meets this curve three times, and the intersections merge in pairs at the extremes as Problem 1 requires. Solving $\beta=1$ and inserting the roots into (9), I find:

- The cold branch ends at 328.4 K and $V_+$ = 2.110 V.
- The hot branch ends at 452.5 K and $V_-$ = 1.509 V.

## Problem 8. Coexistence in the diamond model

*Find the equal-area voltage and the wall of the die of Problem 7. Then take a strip 20 mm long and 2 mm wide that carries 200 A. Compare its uniform state with its one-wall state, and find what doubling the cooling coefficient does to the latter.*

**Solution.** As $\Theta\to\infty$ at fixed $T_s$, the conductance (20) becomes the step of Problem 5 with $g_s=1/r_s$. I therefore start from (15), with $V_0^2=2Hr_s(T_s-T_a)$, which lies inside the window. At each voltage I solve $f=0$ on the cold and the hot branch, integrate (20) numerically between the two roots, and apply (14).

| $n$ | $V_n$ (V) | $T_1$ (K) | $T_2$ (K) |
|---|---|---|---|
| 0 | 1.54603 | 306.56 | 493.92 |
| 1 | 1.59058 | 307.11 | 518.63 |
| 2 | 1.58561 | 307.05 | 516.13 |
| 3 | 1.58555 | 307.05 | 516.10 |

One more step changes the voltage by less than one part in a million. The equal-area voltage of the model is

**$V_M$ = 1.586 V, with $T_1$ = 307.0 K and $T_2$ = 516.1 K.**

The step estimate $V_0$ is 2.5 % too low. The unstable zero lies at $T_u$ = 406.7 K. Integrating the two areas separately, I get 1.156 × 10⁴ W K/cm² for the excess of cooling below $T_u$ and 1.156 × 10⁴ W K/cm² for the excess of heating above it, equal as (4) demands. The range $V_M<V<V_+$, in which a travelling wall advances into a linearly stable cold state, takes up 87 % of the bistable window.

The plateaus carry $J_1$ = 44.4 A/cm² and $J_2$ = 1360 A/cm², a ratio of 30.7 at the same voltage. The sheet conductance for heat is $K$ = 0.020 W/K, so $\ell$ = 0.447 mm. The decay lengths are $\ell_1$ = 0.533 mm on the cold side and $\ell_2$ = 0.610 mm on the hot side. From (6), the steepest slope is 107 K/mm and the wall width is $\delta$ = 1.94 mm.

The strip has the mean current density $\bar J$ = 500 A/cm². Equation (17) puts its uniform state at $T_0$ = 384.8 K. There $\beta$ = 1.64, above the threshold 1.005 of (18), so the uniform state is unstable.

Since $\bar J$ lies between $J_1$ and $J_2$, equation (19) gives a one-wall state, with the hot fraction $\phi$ = 0.346. The hot region is 6.91 mm long, or 11 of its decay lengths, and the cold region spans 25 of its own, in keeping with the premise of Problem 6. With the smooth profile replaced by the equivalent sharp jump of (19), the hot side takes the share $\phi J_2/\bar J$ = 94.2 % of the current. The hot plateau is 131 K hotter than the uniform state at the same current.

If I double $H$, then by (13) the voltage and both plateau current densities grow by the factor $\sqrt2$. The wall now stands at 2.242 V, and at the same total current the hot fraction falls to 0.234. By (12) the plateau temperatures are unchanged: stronger cooling makes the hot region smaller and leaves it at 516.1 K.